# Hot-carrier lifetime and the substrate-to-drain current ratio: verification in Python

```python
"""Hot-carrier lifetime versus substrate-to-drain current ratio.

Result under test: if ionization and interface damage share one energy
tail exp(-phi/(q*lambda*Em)), then
    tau*Id/W = K*(Isub/Id)**(-m),   m = phi_it/phi_i.
For ionization spread along a nearly exponential field the local slope
against S is
    m_loc = (phi_it/phi_i)*x*exp(x)*E1(x),  x = phi_i/(q*lambda*Em).
Symbols: phi_i, phi_it = ionization and damage thresholds (eV);
lambda = mean free path (nm); Em = peak field (V/nm inside the program);
S = ionization integral; tau = lifetime; Id/W = drain current per width.
"""
import numpy as np
from scipy.constants import k as k_boltzmann, e as q_electron
from scipy.integrate import solve_ivp, quad
from scipy.special import exp1

# Rough typical values for a 5 V generation silicon n-channel device
phi_i, phi_it = 1.3, 3.7             # eV
mfp = 7.8                            # nm
ion_prefactor = 0.2                  # 1/nm
oxide, junction = 25.0, 300.0        # nm
eps_si, eps_ox = 11.7, 3.9
e_sat = 0.004                        # V/nm
v_dsat = 1.5                         # V
vd_stress, vd_use = 7.0, 5.5         # V
j_stress, j_use = 0.12, 0.10         # mA/um
tau_stress = 1.0e4                   # s
length = np.sqrt(eps_si / eps_ox * oxide * junction)
b_i, b_it = phi_i / mfp, phi_it / mfp
m_ideal = phi_it / phi_i


def peak_field(drop):
    return np.hypot(e_sat, drop / length)


def integrate_channel(drop):
    """Integrate potential, field and log electron current to the drain."""
    def rhs(y, s):
        return [s[1], s[0] / length**2,
                ion_prefactor * np.exp(-b_i / s[1])]

    def at_drain(y, s):
        return s[0] - drop
    at_drain.terminal = True
    sol = solve_ivp(rhs, (0, 20 * length), [0.0, e_sat, 0.0],
                    events=at_drain, rtol=1e-10, atol=1e-13)
    assert len(sol.t_events[0]) == 1
    return sol.y_events[0][0][1], sol.y_events[0][0][2]


def energy_tails(field, mfp_above_ratio=1.0):
    """Stationary chain: gain energy each step or collide and restart."""
    step = 0.0025
    k_i, k_it = round(phi_i / step), round(phi_it / step)
    n = k_it + 1
    energy = (np.arange(n) + 0.5) * step
    local_mfp = np.where(energy < phi_i, mfp, mfp * mfp_above_ratio)
    p = step / (field * local_mfp)
    chain = np.zeros((n, n))
    chain[:, 0] += p
    chain[np.arange(n - 1), np.arange(1, n)] += 1 - p[:-1]
    chain[-1, -1] += 1 - p[-1]
    system = chain.T - np.eye(n)
    system[0] = 1.0
    target = np.zeros(n)
    target[0] = 1.0
    weight = np.linalg.solve(system, target)
    return weight[k_i:].sum(), weight[k_it:].sum()


def trap_lifetime(rate, n_fail, recapture=4.0, removal=1.0):
    """Scaled trap and hydrogen balance with small hydrogen storage."""
    storage = 1e-3

    def rhs(t, s):
        growth = rate - recapture * s[0] * s[1]
        return [growth, (growth - removal * s[1]) / storage]

    def failed(t, s):
        return s[0] - n_fail
    failed.terminal = True
    sol = solve_ivp(rhs, (0, 20 / rate), [0.0, 0.0], method="Radau",
                    events=failed, rtol=1e-8, atol=1e-11)
    assert len(sol.t_events[0]) == 1
    return sol.t_events[0][0]


def flight_distance(phi, drop, scale):
    """Path before the drain over which the potential rises by phi."""
    unit = scale * e_sat
    return scale * (np.arcsinh(drop / unit)
                    - np.arcsinh((drop - phi) / unit))


drop_s, drop_u = vd_stress - v_dsat, vd_use - v_dsat
em_s, em_u = peak_field(drop_s), peak_field(drop_u)

# Energy tails and the exponent left after eliminating the field
pi_s, pit_s = energy_tails(em_s)
pi_u, pit_u = energy_tails(em_u)
# The finite energy step shifts each exponent by about half a percent
for prob, phi, field in [(pi_s, phi_i, em_s), (pit_s, phi_it, em_s),
                         (pi_u, phi_i, em_u), (pit_u, phi_it, em_u)]:
    assert abs(np.log(prob) / (-phi / (mfp * field)) - 1) < 0.01
m_chain = np.log(pit_s / pit_u) / np.log(pi_s / pi_u)
assert abs(m_chain / m_ideal - 1) < 0.005
ratio_above = 0.8
qi_s, qit_s = energy_tails(em_s, ratio_above)
qi_u, qit_u = energy_tails(em_u, ratio_above)
m_chain_var = np.log(qit_s / qit_u) / np.log(qi_s / qi_u)
m_var = 1 + (phi_it - phi_i) / (ratio_above * phi_i)
assert abs(m_chain_var / m_var - 1) < 0.01

# Trap kinetics: rate times lifetime is nearly independent of the rate
dose_fast = 1.0 * trap_lifetime(1.0, 1.0)
dose_slow = 0.1 * trap_lifetime(0.1, 1.0)
dose_formula = 1.0 + 4.0 / (2 * 1.0)
assert abs(dose_fast / dose_formula - 1) < 0.01
assert abs(dose_slow / dose_formula - 1) < 0.01
time_power = np.log(1.02) / np.log(
    trap_lifetime(1.0, 1.02) / trap_lifetime(1.0, 1.0))
assert abs(time_power - 3.0 / 5.0) < 0.01

# Field and ionization integral from the differential equations
em_ode_s, s_s = integrate_channel(drop_s)
em_ode_u, s_u = integrate_channel(drop_u)
x_s, x_u = b_i / em_s, b_i / em_u
s_formula_s = ion_prefactor * length * exp1(x_s)
s_formula_u = ion_prefactor * length * exp1(x_u)
assert abs(em_ode_s / em_s - 1) < 1e-6
assert abs(em_ode_u / em_u - 1) < 1e-6
# The closed form drops terms of order (e_sat/Em)**2
assert abs(s_formula_s / s_s - 1) < 0.02
assert abs(s_formula_u / s_u - 1) < 0.02
r_s, r_u = -np.expm1(-s_s), -np.expm1(-s_u)


def local_slope(x):
    return m_ideal * x * np.exp(x) * exp1(x)


def numerical_slope(drop):
    e_hi, s_hi = integrate_channel(drop + 0.02)
    e_lo, s_lo = integrate_channel(drop - 0.02)
    return (b_it / e_lo - b_it / e_hi) / np.log(s_hi / s_lo)


slope_num_s, slope_num_u = numerical_slope(drop_s), numerical_slope(drop_u)
for x, numeric in [(x_s, slope_num_s), (x_u, slope_num_u)]:
    assert abs(local_slope(x) / numeric - 1) < 0.01
    assert x / (x + 1) < local_slope(x) / m_ideal < (x + 1) / (x + 2)
assert abs(local_slope(200.0) / m_ideal - 1) < 0.006

# Lifetime carried from stress to use
current_factor = j_stress / j_use
log_gain = b_it / em_u - b_it / em_s
tau_direct = tau_stress * current_factor * np.exp(log_gain)
tau_power = tau_stress * current_factor * (r_s / r_u)**m_ideal
m_mid = local_slope(0.5 * (x_s + x_u))
tau_corrected = tau_stress * current_factor * (s_s / s_u)**m_mid
assert abs(tau_corrected / tau_direct - 1) < 0.05
m_average = log_gain / np.log(r_s / r_u)
k_law = tau_stress * j_stress * r_s**m_ideal


# Damage summed over the channel instead of taken at the peak
def summed_damage(drop):
    end = length * np.arcsinh(drop / (length * e_sat))
    return quad(lambda y: np.exp(-b_it / (e_sat * np.cosh(y / length))),
                0, end, epsabs=0, epsrel=1e-9, limit=200)[0]


m_summed = (np.log(summed_damage(drop_s) / summed_damage(drop_u))
            / np.log(r_s / r_u))

# Literal collision-free flights through the real field profile
d_i_s, d_i_u = [flight_distance(phi_i, v, length) for v in (drop_s, drop_u)]
d_it_s, d_it_u = [flight_distance(phi_it, v, length)
                  for v in (drop_s, drop_u)]
for drop, d in [(drop_s, d_it_s), (drop_u, d_it_u)]:
    end = length * np.arccosh(peak_field(drop) / e_sat)
    gained = quad(lambda y: e_sat * np.cosh(y / length), end - d, end)[0]
    assert abs(gained / phi_it - 1) < 1e-7
long_scale = 100 * length
d_long = flight_distance(phi_it, em_s * long_scale, long_scale)
assert abs(d_long * em_s / phi_it - 1) < 0.01
m_flight = (d_it_u - d_it_s) / (d_i_u - d_i_s)

# Warmer use: phonon occupation shortens the mean free path
phonon = 0.063                       # eV, rough


def occupation_factor(temp):
    return 1 + 2 / np.expm1(phonon * q_electron / (k_boltzmann * temp))


mfp_hot = mfp * occupation_factor(300.0) / occupation_factor(373.0)
r_hot_factor = exp1(phi_i / (mfp_hot * em_u)) / exp1(x_u)
tau_hot_factor = np.exp(phi_it / em_u * (1 / mfp_hot - 1 / mfp))
phi_error = 0.2
tau_phi_factor = (r_s / r_u)**(phi_error / phi_i)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("phi_i", phi_i, "eV")
show("phi_it", phi_it, "eV")
show("mean free path at 300 K", mfp, "nm")
show("ionization prefactor A", ion_prefactor, "1/nm")
show("B = phi_i/(q lambda)", 10 * b_i, "MV/cm")
show("phi_it/(q lambda)", 10 * b_it, "MV/cm")
show("oxide thickness", oxide, "nm")
show("junction depth", junction, "nm")
show("field decay length l", length, "nm")
show("saturation field", 10 * e_sat, "MV/cm")
show("V_Dsat", v_dsat, "V")
print(f"V_D stress, use: {vd_stress:.1f}, {vd_use:.1f} V")
print(f"Id/W stress, use: {j_stress:.2f}, {j_use:.2f} mA/um")
show("chosen stress lifetime", tau_stress, "s")
print(f"Em stress, use: {10*em_s:.4f}, {10*em_u:.4f} MV/cm")
print(f"x stress, use: {x_s:.3f}, {x_u:.3f}")
print(f"S integrated stress, use: {s_s:.5f}, {s_u:.6f}")
print(f"S from E1 stress, use: {s_formula_s:.5f}, {s_formula_u:.6f}")
print(f"Isub/Id stress, use: {r_s:.5f}, {r_u:.6f}")
show("ideal exponent phi_it/phi_i", m_ideal)
show("exponent from energy chain", m_chain)
print(f"chain tails at stress, i, it: {pi_s:.4e}, {pit_s:.4e}")
print(f"local slope against S, formula, stress, use: "
      f"{local_slope(x_s):.3f}, {local_slope(x_u):.3f}")
print(f"local slope against S, numerical, stress, use: "
      f"{slope_num_s:.3f}, {slope_num_u:.3f}")
show("average slope against Isub/Id, stress to use", m_average)
show("corrected slope against S at mean x", m_mid)
show("law constant K, ideal exponent", k_law, "s mA/um")
show("use lifetime, simple power law", tau_power, "s")
show("use lifetime, direct rate law", tau_direct, "s")
show("use lifetime, corrected slope", tau_corrected, "s")
year = 365.25 * 86400
print(f"simple, direct in years: "
      f"{tau_power/year:.4f}, {tau_direct/year:.4f}")
show("simple/direct lifetime ratio", tau_power / tau_direct)
print(f"scaled trap dose, fast, slow, formula: "
      f"{dose_fast:.4f}, {dose_slow:.4f}, {dose_formula:.4f}")
show("trap growth time exponent", time_power)
show("average slope against Isub/Id, summed damage", m_summed)
show("mfp ratio above phi_i, trial", ratio_above)
print(f"exponent for it, formula, chain: {m_var:.3f}, {m_chain_var:.3f}")
show("trial error in phi_it", phi_error, "eV")
show("lifetime factor from that error", tau_phi_factor)
show("phonon energy, rough", phonon, "eV")
show("mean free path at 373 K", mfp_hot, "nm")
show("S factor 373 K over 300 K, fixed A", r_hot_factor)
show("lifetime factor 373 K over 300 K, fixed Id", tau_hot_factor)
print(f"V_D-V_Dsat stress, use: {drop_s:.1f}, {drop_u:.1f} V")
print(f"local distance phi_it/(q Em): "
      f"{phi_it/em_s:.1f}, {phi_it/em_u:.1f} nm")
print(f"real flight distance phi_it: {d_it_s:.1f}, {d_it_u:.1f} nm")
print(f"local distance phi_i/(q Em): "
      f"{phi_i/em_s:.1f}, {phi_i/em_u:.1f} nm")
print(f"real flight distance phi_i: {d_i_s:.1f}, {d_i_u:.1f} nm")
show("exponent from literal flights", m_flight)
print("checks complete")
```

Running it gives:

```
phi_i: 1.3 eV
phi_it: 3.7 eV
mean free path at 300 K: 7.8 nm
ionization prefactor A: 0.2 1/nm
B = phi_i/(q lambda): 1.667 MV/cm
phi_it/(q lambda): 4.744 MV/cm
oxide thickness: 25 nm
junction depth: 300 nm
field decay length l: 150 nm
saturation field: 0.04 MV/cm
V_Dsat: 1.5 V
V_D stress, use: 7.0, 5.5 V
Id/W stress, use: 0.12, 0.10 mA/um
chosen stress lifetime: 1e+04 s
Em stress, use: 0.3688, 0.2696 MV/cm
x stress, use: 4.519, 6.181
S integrated stress, use: 0.06136, 0.008913
S from E1 stress, use: 0.06084, 0.008781
Isub/Id stress, use: 0.05952, 0.008873
ideal exponent phi_it/phi_i: 2.846
exponent from energy chain: 2.846
chain tails at stress, i, it: 1.0691e-02, 2.4560e-06
local slope against S, formula, stress, use: 2.392, 2.489
local slope against S, numerical, stress, use: 2.398, 2.499
average slope against Isub/Id, stress to use: 2.486
corrected slope against S at mean x: 2.447
law constant K, ideal exponent: 0.3905 s mA/um
use lifetime, simple power law: 2.702e+06 s
use lifetime, direct rate law: 1.361e+06 s
use lifetime, corrected slope: 1.346e+06 s
simple, direct in years: 0.0856, 0.0431
simple/direct lifetime ratio: 1.986
scaled trap dose, fast, slow, formula: 3.0008, 3.0001, 3.0000
trap growth time exponent: 0.5993
average slope against Isub/Id, summed damage: 2.638
mfp ratio above phi_i, trial: 0.8
exponent for it, formula, chain: 3.308, 3.311
trial error in phi_it: 0.2 eV
lifetime factor from that error: 1.34
phonon energy, rough: 0.063 eV
mean free path at 373 K: 6.999 nm
S factor 373 K over 300 K, fixed A: 0.4478
lifetime factor 373 K over 300 K, fixed Id: 7.479
V_D-V_Dsat stress, use: 5.5, 4.0 V
local distance phi_it/(q Em): 100.3, 137.2 nm
real flight distance phi_it: 164.0, 317.2 nm
local distance phi_i/(q Em): 35.2, 48.2 nm
real flight distance phi_i: 40.1, 58.0 nm
exponent from literal flights: 8.588
checks complete
```
